# Question: How long does a hole deep in a dilute Fermi sea live?

I have a uniform two-component Fermi gas of $^{40}$K with a small $s$-wave scattering length $a$. A weak rf field moves a few atoms of one component into a third internal state. This leaves holes in the Fermi sea, some of them far below the Fermi surface, and I want to know how fast they decay. I have three formulas for quasiparticle damping:

$$|\mathrm{Im}\,\epsilon_k|=\frac{2}{\pi}(k_Fa)^2E_F\left(\frac{k-k_F}{k_F}\right)^2, \tag{A}$$

$$\frac{\hbar}{\tau}=\frac{(k_Fa)^2}{\pi E_F}\left[\xi^2+(\pi k_BT)^2\right], \tag{B}$$

$$\frac1\tau=n\,4\pi a^2\,v . \tag{C}$$

Here $\xi$ is the energy measured from the chemical potential, $v$ is the speed of the atom and $n$ is the density of the opposite component. How do these follow from the golden rule, prefactors included? How do they fit together? And does any of them apply to a hole at $k=k_F/2$?

# Answer

All three come from one double integral over energies, equation (8) below. Formula (A) gives the damping of an amplitude near $k_F$ at $T=0$, and (B) gives the damping of a probability, which is twice as fast. Formula (C) is the limit far above $k_F$. For a hole at $T=0$, formula (B) holds at every depth in the sea, so it is the one to use at $k_F/2$.

## 1. Premises and conventions

**The gas.** There are two components, $\uparrow$ and $\downarrow$, with the same mass $m$ and the same density $n$ each, in a large volume $V$. The definitions are

$$k_F=(6\pi^2n)^{1/3},\qquad E_F=\frac{\hbar^2k_F^2}{2m},\qquad \varepsilon_k=\frac{\hbar^2k^2}{2m},\qquad \xi=\varepsilon_k-\mu .$$

The unperturbed state is the normal ideal Fermi gas at temperature $T$. A mode with label $i$ has the occupation

$$f_i=f(y_i),\qquad f(y)=\frac1{e^y+1},\qquad y_i=\frac{\varepsilon_i-\mu}{k_BT}.$$

At $T=0$ this is a step at $\mu=E_F$.

**The interaction.** Scattering is taken to be pure $s$-wave. The spatial wave function of two atoms in the same internal state is antisymmetric and has no $s$-wave part, so collisions take place between $\uparrow$ and $\downarrow$. Every wave number $q$ that occurs is taken to satisfy $q|a|\ll1$ and $qr_0\ll1$, where $r_0$ is the larger of the range and the magnitude of the effective range. The scattering amplitude is then taken as the constant $-a$, and the cross section is $\sigma=4\pi a^2$. This interaction is represented by

$$H_{\rm int}=\frac gV\sum_{\mathbf k_1+\mathbf k_2=\mathbf k_3+\mathbf k_4}c^\dagger_{\mathbf k_3\uparrow}c^\dagger_{\mathbf k_4\downarrow}c_{\mathbf k_2\downarrow}c_{\mathbf k_1\uparrow},\qquad g=\frac{4\pi\hbar^2a}{m}. \tag{1}$$

**The order of the calculation.** Rates are computed with Fermi's golden rule to order $a^2$ and are treated as constant in time. The terms of (1) with $\mathbf k_3=\mathbf k_1$ shift every single-particle energy by the same amount $gn$. This shift cancels in the energy balance of a collision, and both $\varepsilon_k$ and $\mu$ are measured from it. The energies in the golden rule are therefore the free ones, which is what "on shell" means here.

**The excitation.** One mode $\mathbf k\uparrow$ is disturbed, and all other modes keep their equilibrium occupations. I write $\mathbf k_1=\mathbf k$ for this mode, $\mathbf k_2$ for the collision partner, and $\mathbf k_3,\mathbf k_4$ for the other two states of the collision.

## 2. The coupling constant reproduces the cross section

Take one $\uparrow$ atom and one $\downarrow$ atom in an otherwise empty box, with relative wave vector $\mathbf q=(\mathbf k_1-\mathbf k_2)/2$. Their relative kinetic energy is $\hbar^2q^2/m$ and their relative speed is $v_{\rm rel}=2\hbar q/m$. The matrix element to each final state is $g/V$, so the golden rule gives the rate

$$\frac{2\pi}{\hbar}\frac{g^2}{V}\int\frac{d^3q'}{(2\pi)^3}\,\delta\!\left(\frac{\hbar^2q'^2}{m}-\frac{\hbar^2q^2}{m}\right)=\frac{2\pi}{\hbar}\frac{g^2}{V}\,\frac{mq}{4\pi^2\hbar^2}=\frac{4\pi a^2\,v_{\rm rel}}{V}.$$

This is $\sigma v_{\rm rel}/V$, as the definition of a cross section requires. The two outgoing atoms are in different internal states, so each pair $(\mathbf k_3,\mathbf k_4)$ is a distinct final state. There is no exchange term and no factor $1/2$ for identical particles.

## 3. What $\tau$ means

If the mode $\mathbf k\uparrow$ is occupied, its atom can scatter out. This needs an occupied partner state 2 and empty final states 3 and 4:

$$\Gamma_{\rm out}=\frac{2\pi}{\hbar}\frac{g^2}{V^2}\sum_{\mathbf k_2,\mathbf k_3}f_2(1-f_3)(1-f_4)\,\delta(\varepsilon_1+\varepsilon_2-\varepsilon_3-\varepsilon_4), \tag{2}$$

with $\mathbf k_4=\mathbf k_1+\mathbf k_2-\mathbf k_3$. If the mode is empty, the reverse collision can fill it. This needs 3 and 4 occupied and 2 empty:

$$\Gamma_{\rm in}=\frac{2\pi}{\hbar}\frac{g^2}{V^2}\sum_{\mathbf k_2,\mathbf k_3}(1-f_2)f_3f_4\,\delta(\varepsilon_1+\varepsilon_2-\varepsilon_3-\varepsilon_4). \tag{3}$$

The mean occupation $N$ of the mode therefore obeys

$$\frac{dN}{dt}=-N\,\Gamma_{\rm out}+(1-N)\,\Gamma_{\rm in}.$$

The Fermi function satisfies $f(y)=e^{-y}[1-f(y)]$, and energy conservation gives $y_3+y_4-y_2=y_1$. Applied term by term, these two facts give $\Gamma_{\rm in}=e^{-y_1}\Gamma_{\rm out}$. The stationary occupation $\Gamma_{\rm in}/(\Gamma_{\rm in}+\Gamma_{\rm out})$ is thus $f_1$, and the rate equation becomes

$$\frac{d(N-f_1)}{dt}=-\frac{N-f_1}{\tau},\qquad \frac1\tau=\Gamma_{\rm out}+\Gamma_{\rm in}. \tag{4}$$

This defines the lifetime. The separate rates are $\Gamma_{\rm out}=(1-f_1)/\tau$ and $\Gamma_{\rm in}=f_1/\tau$. At $T=0$, a particle above the Fermi surface decays through $\Gamma_{\rm out}$, and a hole below it decays through $\Gamma_{\rm in}$.

At $T=0$ the added particle or hole survives with probability $e^{-t/\tau}$, so the modulus of its survival amplitude is $e^{-t/2\tau}$. Describing that amplitude by a complex quasiparticle energy $\epsilon_k$ means

$$|\mathrm{Im}\,\epsilon_k|=\frac{\hbar}{2\tau}. \tag{5}$$

## 4. The angular integrals

Replace each sum by $V\int d^3k/(2\pi)^3$, and restore $\mathbf k_4$ as an integration variable by means of a momentum delta function:

$$\frac\hbar\tau=\frac{2\pi g^2}{(2\pi)^6}\int d^3k_2\,d^3k_3\,d^3k_4\;B\;\delta^3(\mathbf k_1+\mathbf k_2-\mathbf k_3-\mathbf k_4)\,\delta(\varepsilon_1+\varepsilon_2-\varepsilon_3-\varepsilon_4),$$

where all the Pauli blocking is contained in

$$B=f_2(1-f_3)(1-f_4)+(1-f_2)f_3f_4 .$$

Neither $B$ nor the energy delta function depends on directions. The gas is isotropic, so $\tau$ does not depend on the direction of $\mathbf k_1$, and we may average over that direction too. What we need is then the average of the momentum delta function over four independent directions, at fixed lengths $k_1,\dots,k_4$. Call it $A$.

Introduce the total wave vector $\mathbf P$ of the pair:

$$\delta^3(\mathbf k_1+\mathbf k_2-\mathbf k_3-\mathbf k_4)=\int d^3P\;\delta^3(\mathbf P-\mathbf k_1-\mathbf k_2)\,\delta^3(\mathbf P-\mathbf k_3-\mathbf k_4).$$

The two factors can now be averaged separately. The average of the first is the probability density of the sum of two randomly oriented vectors of lengths $k_1$ and $k_2$. Their angle $\theta$ has $\cos\theta$ uniformly distributed with density $1/2$, and $P^2=k_1^2+k_2^2+2k_1k_2\cos\theta$. The length $P$ therefore has the distribution $P\,dP/(2k_1k_2)$. The direction of $\mathbf P$ is isotropic, so dividing by the shell volume $4\pi P^2dP$ gives

$$\left\langle\delta^3(\mathbf P-\mathbf k_1-\mathbf k_2)\right\rangle=\frac{1}{8\pi k_1k_2P}\qquad\text{for }|k_1-k_2|<P<k_1+k_2,$$

and zero outside this interval. The same holds for the pair 3, 4. In the product, the factor $1/P^2$ cancels the $P^2$ of the volume element:

$$A=\int\frac{4\pi P^2\,dP}{64\pi^2k_1k_2k_3k_4\,P^2}=\frac{L}{16\pi\,k_1k_2k_3k_4}. \tag{6}$$

Here $L$ is the length of the overlap of the intervals $[\,|k_1-k_2|,\,k_1+k_2]$ and $[\,|k_3-k_4|,\,k_3+k_4]$.

Energy conservation fixes this overlap. The squares of the two end points of the first interval add up to $2(k_1^2+k_2^2)$, and those of the second add up to $2(k_3^2+k_4^2)$. These sums are equal on the energy shell. The interval with the larger upper end must therefore have the smaller lower end, so one interval lies inside the other, and the overlap is the shorter of the two. Their lengths are $2\min(k_1,k_2)$ and $2\min(k_3,k_4)$. Hence $L=2k_{\min}$, where $k_{\min}$ is the smallest of the four wave numbers, and

$$A=\frac{k_{\min}}{8\pi\,k_1k_2k_3k_4}. \tag{7}$$

The radial integrals remain. Each $d^3k_i$ becomes $4\pi k_i^2\,dk_i$. One power of $k_i$ cancels against (7), and the other gives $k_i\,dk_i=(m/\hbar^2)\,d\varepsilon_i$. The constants combine to

$$\frac{2\pi g^2}{(2\pi)^6}\,\frac{(4\pi)^3}{8\pi}\left(\frac m{\hbar^2}\right)^3=\frac{g^2m^3}{4\pi^3\hbar^6}=\frac{4ma^2}{\pi\hbar^2}=\frac2\pi\,\frac{(k_Fa)^2}{E_F}.$$

The energy delta function removes the integral over $\varepsilon_4$, which leaves

$$\boxed{\;\frac\hbar\tau=\frac2\pi\,\frac{(k_Fa)^2}{E_F}\int d\varepsilon_2\,d\varepsilon_3\;\frac{k_{\min}}{k}\;B\;} \tag{8}$$

with $\varepsilon_4=\varepsilon_k+\varepsilon_2-\varepsilon_3$, over the region where $\varepsilon_2,\varepsilon_3,\varepsilon_4\ge0$. No expansion about the Fermi surface has been made. Since $k$ is one of the four wave numbers, the weight $k_{\min}/k$ lies between 0 and 1.

## 5. A hole at $T=0$

Let $k<k_F$, so that $\xi=\varepsilon_k-E_F$ is negative. The first term of $B$ would need $\varepsilon_k=\varepsilon_3+\varepsilon_4-\varepsilon_2>E_F$, so it vanishes. The second term equals 1 when $\varepsilon_2>E_F$ and $\varepsilon_3,\varepsilon_4<E_F$. In this process two atoms of the sea collide, one drops into the hole, and the other is lifted above the Fermi surface.

The final state contains one particle and two holes, with the positive excitation energies

$$\eta_2=\varepsilon_2-E_F,\qquad \eta_3=E_F-\varepsilon_3,\qquad \eta_4=E_F-\varepsilon_4 .$$

Energy conservation reads

$$\eta_2+\eta_3+\eta_4=|\xi| .$$

Neither $\eta_3$ nor $\eta_4$ can exceed $|\xi|$, so both new holes lie above the original one: $\varepsilon_3,\varepsilon_4\ge\varepsilon_k$. This has two consequences. First, the conditions $\varepsilon_3,\varepsilon_4\ge0$ are met automatically, so the bottom of the band does not cut into the region of integration. Second, because $k_2>k_F>k$ as well, the smallest wave number is $k$ itself, and the weight in (8) is 1 throughout.

The integral is then the area of the triangle $\eta_2,\eta_3>0$, $\eta_2+\eta_3<|\xi|$, which is $\xi^2/2$. With $x=k/k_F$,

$$\boxed{\;\frac\hbar\tau=\frac{(k_Fa)^2}{\pi}\,\frac{\xi^2}{E_F}=\frac{(k_Fa)^2}{\pi}\,E_F\,(1-x^2)^2\;}\qquad(x<1). \tag{9}$$

This is (B) at $T=0$, and it holds across the whole Fermi sea. The rate is largest in the limit $k\to0$, where $\hbar/\tau=(k_Fa)^2E_F/\pi$. The ratio of the width to the excitation energy is

$$\frac{\hbar}{\tau|\xi|}=\frac{(k_Fa)^2}{\pi}\,\frac{|\xi|}{E_F}\le\frac{(k_Fa)^2}{\pi}.$$

For $k_F|a|\ll1$, a hole at any depth is therefore narrow compared with its own excitation energy.

To obtain (A), insert (9) into (5) and factor $1-x^2=(1-x)(1+x)$:

$$|\mathrm{Im}\,\epsilon_k|=\frac2\pi(k_Fa)^2E_F\left(\frac{k-k_F}{k_F}\right)^2\left(\frac{1+x}{2}\right)^2. \tag{10}$$

The last factor tends to 1 at the Fermi surface, and what remains is (A). Used for a deep hole, (A) overestimates the damping by the factor $4/(1+x)^2$, which is $16/9$ at $k_F/2$ and 4 at the bottom of the band.

## 6. A particle at $T=0$

Now let $k>k_F$. The second term of $B$ vanishes, and the first equals 1 when $\varepsilon_2<E_F$ and $\varepsilon_3,\varepsilon_4>E_F$. The partner is the one state inside the sea, so $k_{\min}=k_2$.

At fixed $\varepsilon_2$, the conditions on the final states confine $\varepsilon_3$ to

$$E_F<\varepsilon_3<\varepsilon_k+\varepsilon_2-E_F .$$

Put $u=\varepsilon_2/E_F$. This interval has the length $E_F(u+x^2-2)$, provided that $u>2-x^2$, and the weight is $\sqrt u/x$. Equation (8) becomes

$$\frac\hbar\tau=\frac2\pi(k_Fa)^2\,\frac{E_F}{x}\int_{u_0}^1\sqrt u\,(u+x^2-2)\,du,\qquad u_0=\max(0,\,2-x^2).$$

A primitive of the integrand is $\tfrac25u^{5/2}+\tfrac23(x^2-2)u^{3/2}$. At $u=1$ it equals $\tfrac23(x^2-\tfrac75)$. At the lower limit it equals $-\tfrac4{15}(2-x^2)^{5/2}$ if $x^2<2$, and zero otherwise. Therefore

$$\frac\hbar\tau=\frac{4}{3\pi}(k_Fa)^2\,\frac{E_F}{x}\left[x^2-\frac75+\frac25\,(2-x^2)_+^{5/2}\right]\qquad(x>1), \tag{11}$$

where $(z)_+=\max(z,0)$.

**Just above the Fermi surface.** Put $d=x^2-1=\xi/E_F$. The binomial series gives

$$\tfrac25(1-d)^{5/2}=\tfrac25-d+\tfrac34d^2-\tfrac18d^3+\dots$$

The constant and linear terms cancel in the bracket of (11), leaving $\tfrac34d^2(1-d/6+\dots)$. With $1/x=1-d/2+\dots$, the result is

$$\frac\hbar\tau=\frac{(k_Fa)^2}{\pi}\,\frac{\xi^2}{E_F}\left[1-\frac23\,\frac{\xi}{E_F}+\dots\right]. \tag{12}$$

To leading order, a particle and a hole at the same distance from the Fermi surface have the same lifetime. Since $\xi\simeq2E_F(k-k_F)/k_F$ there, equation (5) gives (A) on this side as well.

**Far above the Fermi surface.** With $n=k_F^3/6\pi^2$, $\sigma=4\pi a^2$ and $v=\hbar k/m$, one has

$$\hbar\,n\sigma v=\frac{4}{3\pi}(k_Fa)^2E_F\,x .$$

Equation (11) can thus be written as

$$\boxed{\;\frac1\tau=n\sigma v\left[1-\frac{7}{5x^2}+\frac{2}{5x^2}\,(2-x^2)_+^{5/2}\right]\;} \tag{13}$$

The bracket tends to 1 for $x\gg1$, which gives (C). The density in it is that of the opposite component, because the integral over $u$ runs through the $\downarrow$ sea. The premise of a constant scattering amplitude must still hold, so the range of (C) is $k_F\ll k\ll\min(1/|a|,\,1/r_0)$.

The term $-7/(5x^2)$ can be separated into two effects. Without blocking of the final states, section 2 gives the rate $n\sigma\langle v_{\rm rel}\rangle$. For $k_2<k$, the length distribution found in section 4 gives the directional average $\langle|\mathbf k-\mathbf k_2|\rangle=k+k_2^2/(3k)$, and the average of $k_2^2$ over the sea is $\tfrac35k_F^2$. The unblocked rate is therefore $n\sigma v\,[1+1/(5x^2)]$. Comparison with (13) shows that, for $x^2>2$, the motion of the partners adds $1/(5x^2)$ to the bracket and Pauli blocking removes $8/(5x^2)$.

## 7. Finite temperature

In (8), change to the variables $y_2$ and $y_3$, and write $y=\xi/k_BT$ for the disturbed mode. Define $J(y)$ as the integral with the weight replaced by 1 and the region extended to the whole plane:

$$J(y)=\int_{-\infty}^{\infty}dy_2\int_{-\infty}^{\infty}dy_3\;B .$$

Take the limit $k_BT/E_F\to0$ at fixed $y$. At each point $(y_2,y_3)$ all four wave numbers tend to $k_F$, so the weight tends to 1. The lower limits $-\mu/k_BT$ recede to $-\infty$. The integrand is bounded by $B$, whose integral $J$ is shown below to be finite. By the dominated convergence theorem, the leading term is

$$\frac\hbar\tau=\frac2\pi\,\frac{(k_Fa)^2}{E_F}\,(k_BT)^2J(y). \tag{14}$$

To evaluate $J$, use the energy transfer $w=y-y_3=y_4-y_2$ in place of $y_3$, and define the Bose function $b(w)=1/(e^w-1)$. Putting the Fermi functions over a common denominator gives

$$f(y_2)\,[1-f(y_2+w)]=[1+b(w)]\,[f(y_2)-f(y_2+w)],$$

$$[1-f(y_2)]\,f(y_2+w)=b(w)\,[f(y_2)-f(y_2+w)].$$

The integral of $f(y_2)-f(y_2+w)$ over $y_2$ is $w$: it vanishes at $w=0$, and its derivative with respect to $w$ is $f(-\infty)-f(\infty)=1$. Hence

$$J=\int_{-\infty}^\infty dw\;w\,\Big\{[1+b(w)]\,[1-f(y-w)]+b(w)\,f(y-w)\Big\}=\int_{-\infty}^\infty dw\;w\,[\,b(w)+f(w-y)\,],$$

where the last step uses $1-f(z)=f(-z)$. Fold the negative half of the axis onto the positive half with $b(-w)=-1-b(w)$ and $f(-w-y)=1-f(w+y)$:

$$J(y)=\int_0^\infty dw\;w\,[\,2b(w)+f(w-y)+f(w+y)\,].$$

Expanding $b$ and $f$ in powers of $e^{-w}$ gives

$$\int_0^\infty w\,b(w)\,dw=\sum_{j=1}^\infty\frac1{j^2}=\frac{\pi^2}{6},\qquad\int_0^\infty w\,f(w)\,dw=\sum_{j=1}^\infty\frac{(-1)^{j+1}}{j^2}=\frac{\pi^2}{12},$$

so that $J(0)=\pi^2/2$. For the dependence on $y$, differentiate under the integral and integrate by parts:

$$J'(y)=\int_0^\infty[\,f(w-y)-f(w+y)\,]\,dw=\int_{-y}^{y}f(z)\,dz=y .$$

The last equality follows from $f(z)+f(-z)=1$. Thus $J=(y^2+\pi^2)/2$, and (14) becomes

$$\boxed{\;\frac\hbar\tau=\frac{(k_Fa)^2}{\pi E_F}\left[\xi^2+(\pi k_BT)^2\right]\;}\qquad(|\xi|,\;k_BT\ll E_F). \tag{15}$$

This is (B). At $T=0$ it agrees with (9) and with the leading term of (12). The rate in it is the sum $\Gamma_{\rm out}+\Gamma_{\rm in}$; at $\xi=0$ each of the two contributes half.

The same calculation gives an inequality. Replacing the weight by 1 and enlarging the region cannot decrease the integral in (8), because $B\ge0$. The right-hand side of (15), with $\xi$ measured from the chemical potential at temperature $T$, is therefore an **upper bound** on $\hbar/\tau$ at every $k$ and $T$ allowed by the premises of section 1. This includes deep holes.

## 8. The hole made by rf transfer

Take the rf field to be weak and spatially uniform, so that it changes the internal state of an atom and leaves its momentum unchanged. Assume that the third state is stable and does not interact with the gas. An atom found in that state with wave vector $\mathbf k$ then marks a hole in the mode $\mathbf k\uparrow$, and the damping of the final state is that of the hole.

At $T=0$, and for a drive lasting much longer than $\tau$, first-order perturbation theory in the rf field gives the transfer rate at fixed $\mathbf k$ as the Fourier transform of the survival amplitude. With $\Delta$ the angular-frequency detuning from the line centre for that $\mathbf k$, the exponential decay of section 3 gives

$$R(\Delta)\propto\mathrm{Re}\int_0^\infty dt\;e^{i\Delta t-t/2\tau}=\frac{1/(2\tau)}{\Delta^2+1/(2\tau)^2}.$$

This Lorentzian falls to half its height at $\Delta=\pm1/(2\tau)$. Its full width at half maximum in ordinary frequency is

$$\delta\nu=\frac{1}{2\pi\tau}. \tag{16}$$

## 9. Numbers for a hole at $k_F/2$

Take $^{40}$K atoms of mass 39.96 amu at a density of 10¹³ cm$^{-3}$ per component, with an assumed scattering length of 10 nm and an assumed range short enough that $k_Fr_0\ll1$. The results are those of this model gas.

The Fermi wave number is 8.40 µm$^{-1}$. The Fermi energy corresponds to a frequency $E_F/h$ of 8.92 kHz and a temperature $E_F/k_B$ of 428 nK. The gas parameter $k_Fa$ is 0.0840, which meets the premise of diluteness.

The hole at $k=k_F/2$ lies $|\xi|=\tfrac34E_F$ below the Fermi surface. At $T=0$, equation (9) gives

$$\frac\hbar\tau=\frac{9}{16\pi}(k_Fa)^2E_F .$$

The decay rate is 70.8 s$^{-1}$, so **the lifetime is 14.1 ms**. The width $\hbar/\tau$ is a fraction 0.00168 of the excitation energy. By (16), the momentum-resolved rf line has a full width of 11.3 Hz. Formula (A), used outside its range, would give a lifetime of 7.95 ms, too short by the factor $9/16$.

Now warm the same gas to 20 nK, where $k_BT/E_F$ is 0.0467. The Sommerfeld expansion for the ideal gas, valid for $k_BT\ll E_F$, gives

$$\mu\simeq E_F\left[1-\frac{\pi^2}{12}\left(\frac{k_BT}{E_F}\right)^2\right],$$

so $\mu/E_F$ is 0.9982. An excitation at the Fermi surface, $\xi=0$, now has the finite lifetime 369 ms by (15). For the hole at $k_F/2$, the upper bound of section 7 limits the decay rate to 73.1 s$^{-1}$. At this temperature the hole therefore decays at most 3.4 percent faster than at $T=0$, and its lifetime is at least 13.7 ms.